# Why a magnetic field turns graphene's quantum-capacitance minimum into a maximum: a program that tests the result

```python
"""Quantum capacitance of graphene at charge neutrality in a magnetic field.

Result under test: with Landau levels E_N = sgn(N) E1 sqrt(|N|), all with the
same Gaussian width Gamma, and a valley-odd mass that splits the zeroth level
into +Delta and -Delta and moves the others to sgn(N) sqrt(E_N^2 + Delta^2),
the quantum capacitance e^2 dn/dmu of non-interacting electrons at zero
temperature curves downwards at mu = 0, and so has a local maximum there, if
and only if
        Delta^2/Gamma^2 + 2 a/sinh(a) < 1,     a = E1^2/(2 Gamma^2).
For Delta = 0 the density of states at zero is
        g coth(a/2)/(sqrt(2 pi) Gamma),         g = 4 e B/h.
v: Dirac velocity, B: flux density, mu: chemical potential from the Dirac point.
Energies are in eV, lengths in nm, capacitances in uF/cm^2 unless stated.
The lattice tests use the nearest-neighbour hopping as the unit of energy.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf

ROOT_2PI = np.sqrt(2 * np.pi)


def gauss(energy, width):
    return np.exp(-energy**2 / (2 * width**2)) / (ROOT_2PI * width)


# ---------- honeycomb lattice in a field: flux h/(e q) per hexagon ----------
def lattice_levels(q, stagger=0.0, phase=0.3):
    """Levels of a ring of 2q rows; its area is that of 2q unit cells."""
    size = 2 * q
    rows = np.arange(size)
    hop = np.zeros((size, size))
    hop[rows, rows] = 2 * np.cos(phase + np.pi * rows / q)
    hop[rows, (rows + 1) % size] += 1.0
    mass = stagger * np.eye(size)
    return np.linalg.eigvalsh(np.block([[mass, hop], [hop.T, -mass]]))


def cone_first_level(q):
    """E1 of the Dirac cone for the same flux, in units of the hopping."""
    return np.sqrt(2 * np.sqrt(3) * np.pi / q)


def curvature_sum(levels, width):
    """Proportional to the second derivative of the broadened DOS at zero."""
    x2 = (levels / width)**2
    return np.sum((x2 - 1) * np.exp(-x2 / 2))


q_big, q_small = 300, 100
levels = lattice_levels(q_big)
sizes = np.sort(np.abs(levels))
e1_lat = cone_first_level(q_big)
# 2q cells hold two flux quanta: 2 valleys x 2 = 4 states per level and spin
assert sizes[3] < 1e-6 and sizes[4] > 0.9 * e1_lat
for n in (1, 2, 3):
    group = sizes[8 * n - 4:8 * n + 4]      # 4 at +E_n and 4 at -E_n
    assert np.ptp(group) < 1e-4
    assert abs(group.mean() / (e1_lat * np.sqrt(n)) - 1) < 0.02
dev_big = sizes[4:12].mean() / e1_lat - 1
sizes_small = np.sort(np.abs(lattice_levels(q_small)))
dev_small = sizes_small[4:12].mean() / cone_first_level(q_small) - 1
# the lattice correction is linear in the flux, so the ratio must be near 3
assert 2.5 < dev_small / dev_big < 3.6

# DOS at zero, and the width at which the maximum is lost
width = 0.5 * e1_lat
a_test = e1_lat**2 / (2 * width**2)
dos_lattice = gauss(levels, width).sum()
dos_formula = 4 / np.tanh(a_test / 2) / (ROOT_2PI * width)
assert abs(dos_lattice / dos_formula - 1) < 0.02   # band curvature, below 2 %
a_crit = brentq(lambda a: np.sinh(a) - 2 * a, 1, 4)
ratio_crit = 1 / np.sqrt(2 * a_crit)
ratio_lattice = brentq(
    lambda r: curvature_sum(levels, r * e1_lat), 0.35, 0.7)
assert abs(ratio_lattice / ratio_crit - 1) < 0.03  # band curvature again

# splitting by a staggered potential, just below and just above the limit
width = 0.35 * e1_lat
a_test = e1_lat**2 / (2 * width**2)
delta_limit = width * np.sqrt(1 - 2 * a_test / np.sinh(a_test))
below = lattice_levels(q_big, 0.95 * delta_limit)
above = lattice_levels(q_big, 1.05 * delta_limit)
nearest = np.sort(below[np.argsort(np.abs(below))[:4]])
expected = 0.95 * delta_limit * np.array([-1, -1, 1, 1])
assert np.allclose(nearest, expected, atol=1e-6)
assert curvature_sum(below, width) < 0 < curvature_sum(above, width)

# ---------- honeycomb lattice without field ----------
k = 2 * np.pi * (np.arange(1200) + 0.5) / 1200
band = np.abs(1 + np.exp(1j * k)[:, None] + np.exp(1j * k)[None, :])
width = 0.05
dos_cell = 4 * gauss(band, width).mean()           # 2 spins x 2 bands
area_over_v2 = 2 / np.sqrt(3)
dos_cone = 2 * width * np.sqrt(2 / np.pi) / np.pi * area_over_v2
assert abs(dos_cell / dos_cone - 1) < 0.02
# states within E1/sqrt(2) of zero fill one Landau level (4/q per cell)
collected = 4 * np.mean(band < e1_lat / np.sqrt(2))
assert abs(collected * q_big / 4 - 1) < 0.03       # grid noise, band curvature

# ---------- counterexample: same spacing law but no level at zero ----------
index = np.arange(4000)
for a in (0.1, 0.5, 1.0, 2.0, 5.0, 15.0):
    x2 = 2 * a * (index + 0.5)
    weights = np.exp(-x2 / 2)
    assert np.isclose(2 * weights.sum(), 1 / np.sinh(a / 2), rtol=1e-9)
    assert np.sum((x2 - 1) * weights) > 0          # always a minimum

# ---------- worked example: rough values for graphene on SiO2 ----------
velocity = 1.0e6          # m/s
field = 10.0              # T
gamma = 0.020             # eV
oxide_nm = 10.0
eps_oxide = 3.9
barrier = 3.5             # eV, rough
mass_oxide = 0.4          # electron masses, rough
breakdown = 10.0          # MV/cm, rough

hv = sc.hbar * velocity / sc.e * 1e9               # eV nm
TO_UF = sc.e * 1e20       # 1/(eV nm^2) -> uF/cm^2; also 1/nm^2 -> uC/cm^2
c_ox = eps_oxide * sc.epsilon_0 / (oxide_nm * 1e-9) * 100
N_MAX = 600
integers = np.arange(-N_MAX, N_MAX + 1)


def first_level(b):
    return velocity * np.sqrt(2 * sc.hbar * b / sc.e)


def level_density(b):
    return 4 * sc.e * b / sc.h * 1e-18


def cq_field(mu, b=field):
    """Zero-temperature quantum capacitance by explicit sum over levels."""
    ladder = first_level(b) * np.sign(integers) * np.sqrt(np.abs(integers))
    distance = np.asarray(mu)[..., None] - ladder
    return TO_UF * level_density(b) * gauss(distance, gamma).sum(axis=-1)


def cq_zero(mu):
    """Quantum capacitance without field, Gaussian-broadened cone."""
    mu = np.asarray(mu)
    smooth = (gamma * np.sqrt(2 / np.pi) * np.exp(-mu**2 / (2 * gamma**2))
              + mu * erf(mu / (np.sqrt(2) * gamma)))
    return TO_UF * 2 / (np.pi * hv**2) * smooth


for mu in (0.0, 0.03):
    direct = quad(lambda e: 2 * abs(e) / (np.pi * hv**2)
                  * gauss(e - mu, gamma), -0.3, 0.3, points=[0.0, mu])[0]
    assert np.isclose(TO_UF * direct, cq_zero(mu), rtol=1e-6)

e1 = first_level(field)
g = level_density(field)
a = e1**2 / (2 * gamma**2)
hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr = sc.physical_constants["Bohr radius"][0]
v_au = velocity / (sc.alpha * sc.c)
b_au = field / (sc.hbar / (sc.e * bohr**2))
assert np.isclose(v_au**2 * b_au / (gamma / hartree)**2, a, rtol=1e-6)

peak = float(cq_field(0.0))
dip = float(cq_zero(0.0))
assert np.isclose(peak, TO_UF * g / np.tanh(a / 2) / (ROOT_2PI * gamma))
assert np.isclose(peak / dip, a / 2 / np.tanh(a / 2), rtol=1e-6)
b_crit = a_crit * (gamma / hv)**2 * 1e18 * sc.hbar / sc.e


def second_difference(function, step):
    return float(function(step) - 2 * function(0.0) + function(-step)) / step**2


assert second_difference(cq_zero, 0.002) > 0
assert second_difference(lambda m: cq_field(m, 0.95 * b_crit), 0.002) > 0
assert second_difference(lambda m: cq_field(m, 1.05 * b_crit), 0.002) < 0
gap = minimize_scalar(lambda m: float(cq_field(m)), method="bounded",
                      bounds=(0.2 * e1, 0.8 * e1), options={"xatol": 1e-7})
assert gap.fun < peak


# ---------- gate sweep: capacitance as derivative of the charge ----------
def charge_field(mu):
    root = e1 * np.sqrt(np.arange(1, N_MAX + 1))
    scale = np.sqrt(2) * gamma
    pairs = erf((mu - root) / scale) + erf((mu + root) / scale)
    return TO_UF * g * 0.5 * (erf(mu / scale) + pairs.sum())


def charge_zero(mu):
    return quad(lambda m: float(cq_zero(m)), 0, mu, epsabs=1e-13)[0]


def solve_mu(charge, gate):
    return brentq(lambda m: m + charge(m) / c_ox - gate, -0.5, 0.5, xtol=1e-14)


def swept(charge, gate, step=5e-4):
    high = charge(solve_mu(charge, gate + step))
    low = charge(solve_mu(charge, gate - step))
    return (high - low) / (2 * step)


def series(cq):
    return c_ox * cq / (c_ox + cq)


for charge, cq in ((charge_field, cq_field), (charge_zero, cq_zero)):
    for gate in (0.0, 0.1):
        predicted = series(float(cq(solve_mu(charge, gate))))
        assert np.isclose(swept(charge, gate), predicted, rtol=1e-3)
assert swept(charge_field, 0.0) > swept(charge_field, 0.1)
assert swept(charge_zero, 0.0) < swept(charge_zero, 0.1)
gate_gap = gap.x + charge_field(gap.x) / c_ox

# ---------- sizes of neglected effects ----------
x_thermal = np.linspace(-25, 25, 1601)
kernel = 0.25 / np.cosh(x_thermal / 2)**2
kernel /= kernel.sum()


def thermal(cq, mu, kelvin):
    kt = sc.k * kelvin / sc.e
    return float(np.sum(kernel * cq(mu + kt * x_thermal)))


def thermal_curvature(kelvin):
    return second_difference(lambda m: thermal(cq_field, m, kelvin), 0.005)


t_limit = brentq(thermal_curvature, 50, 900, xtol=0.05)
peak_4 = thermal(cq_field, 0.0, 4.0)
peak_300 = thermal(cq_field, 0.0, 300.0)
mu_grid = np.linspace(0, e1, 47)
warm = np.array([thermal(cq_field, m, 300.0) for m in mu_grid])
warm_zero = thermal(cq_zero, 0.0, 300.0)

zeeman = sc.physical_constants["Bohr magneton in eV/T"][0] * field
zeeman_loss = 1 - float(cq_field(zeeman)) / peak
delta_max = gamma * np.sqrt(1 - 2 * a / np.sinh(a))
assert zeeman < delta_max

cell_area = np.sqrt(3) / 2 * (2.46e-10)**2         # m^2, rough lattice constant
q_field = sc.h / (sc.e * field * cell_area)
lattice_shift = dev_big * q_big / q_field

length = np.sqrt(sc.hbar / (sc.e * field))         # m
kappa = (1 + eps_oxide) / 2
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * kappa * length)
screening = peak / 100 / (2 * sc.epsilon_0 * kappa) * length


def exchange(s):
    """Exchange energy of a full level; s = screening wave number x length."""
    def integrand(x):
        form = np.exp(-x**2 / 2)
        return x * form / (x + s * form)
    return coulomb * quad(integrand, 1e-12, 12)[0]


bare, screened = exchange(0.0), exchange(screening)
assert np.isclose(bare, coulomb * np.sqrt(np.pi / 2), rtol=1e-6)
stoner_bare = bare / (ROOT_2PI * gamma)
stoner_screened = screened / (ROOT_2PI * gamma)

oxide_field = charge_field(gap.x) * 1e-2 / (eps_oxide * sc.epsilon_0) * 1e-8
decay = np.sqrt(2 * mass_oxide * sc.m_e * barrier * sc.e) / sc.hbar
tunnel_exponent = 2 * decay * oxide_nm * 1e-9
assert oxide_field < breakdown

# ---------- output ----------
print(f"Lattice test: flux quanta per hexagon 1/{q_big}")
print(f"Lattice E1 relative to cone E1, minus 1: {dev_big:.5f}")
print(f"Critical a, root of sinh a = 2a: {a_crit:.4f}")
print(f"Critical Gamma/E1, formula: {ratio_crit:.4f}")
print(f"Critical Gamma/E1, lattice: {ratio_lattice:.4f}")
print(f"Input velocity: {velocity:.2e} m/s")
print(f"Input field: {field:.1f} T")
print(f"Input Gaussian width Gamma: {gamma:.3f} eV")
print(f"Input oxide: {oxide_nm:.1f} nm, permittivity {eps_oxide:.1f}")
print(f"hbar v: {hv:.4f} eV nm")
print(f"Magnetic length: {length * 1e9:.3f} nm")
print(f"First level E1: {e1:.4f} eV")
print(f"Collection edge E1/sqrt(2): {e1 / np.sqrt(2):.4f} eV")
print(f"States per level g: {g:.6f} per nm^2")
print(f"Gamma/E1: {gamma / e1:.4f}")
print(f"Parameter a: {a:.3f}")
print(f"2a/sinh a: {2 * a / np.sinh(a):.2e}")
print(f"Threshold field for a maximum: {b_crit:.3f} T")
print(f"Cq at neutrality, no field: {dip:.4f} uF/cm^2")
print(f"Cq at neutrality, in field: {peak:.4f} uF/cm^2")
print(f"Same, as DOS: {peak / TO_UF / 100:.6f} per eV angstrom^2")
print(f"Ratio field/no field: {peak / dip:.3f}")
print("mu (eV), Cq no field, Cq in field (uF/cm^2):")
for mu in (0.0, 0.02, 0.04, 0.06, 0.08, 0.10, 0.12):
    print(f"  {mu:.2f}  {float(cq_zero(mu)):.4f}  {float(cq_field(mu)):.4f}")
print(f"First minimum in field: mu = {gap.x:.4f} eV")
print(f"Cq at that minimum: {gap.fun:.4f} uF/cm^2")
print(f"Cq(mu=E1)/Cq(0) in field: {float(cq_field(e1)) / peak:.4f}")
print(f"Oxide capacitance: {c_ox:.4f} uF/cm^2")
print(f"Total C at neutrality, no field: {series(dip):.4f} uF/cm^2")
print(f"Total C at neutrality, in field: {series(peak):.4f} uF/cm^2")
print(f"Total C at first minimum: {series(gap.fun):.4f} uF/cm^2")
print(f"Gate voltage of first minimum: {gate_gap:.4f} V")
print(f"Relative change of peak at 4 K: {peak_4 / peak - 1:.5f}")
print(f"Cq(0) at 300 K, in field: {peak_300:.4f} uF/cm^2")
print(f"Cq(0) at 300 K, no field: {warm_zero:.4f} uF/cm^2")
print(f"Lowest Cq at 300 K, 0<=mu<=E1: {warm.min():.4f} uF/cm^2")
print(f"  found at mu = {mu_grid[warm.argmin()]:.3f} eV")
print(f"Maximum vanishes above: {t_limit:.0f} K")
print(f"Largest half-splitting Delta allowed: {delta_max:.5f} eV")
print(f"Zeeman half-splitting (g = 2): {zeeman:.6f} eV")
print(f"Relative loss of peak by Zeeman: {zeeman_loss:.2e}")
print(f"Relative lattice shift of E1: {lattice_shift:.2e}")
print(f"Exchange energy, bare, no gate: {bare:.4f} eV")
print(f"Exchange energy, screened, no gate: {screened:.4f} eV")
print(f"Stoner ratio, bare, no gate: {stoner_bare:.3f}")
print(f"Stoner ratio, screened, no gate: {stoner_screened:.3f}")
print(f"Oxide field at first minimum: {oxide_field:.3f} MV/cm")
print(f"Rough breakdown field (input): {breakdown:.0f} MV/cm")
print(f"Rough barrier, mass (inputs): {barrier:.1f} eV, {mass_oxide:.1f} m_e")
print(f"Tunnelling exponent of oxide: {tunnel_exponent:.0f}")
print("no test failed")
```

Output:

```
Lattice test: flux quanta per hexagon 1/300
Lattice E1 relative to cone E1, minus 1: -0.00304
Critical a, root of sinh a = 2a: 2.1773
Critical Gamma/E1, formula: 0.4792
Critical Gamma/E1, lattice: 0.4766
Input velocity: 1.00e+06 m/s
Input field: 10.0 T
Input Gaussian width Gamma: 0.020 eV
Input oxide: 10.0 nm, permittivity 3.9
hbar v: 0.6582 eV nm
Magnetic length: 8.113 nm
First level E1: 0.1147 eV
Collection edge E1/sqrt(2): 0.0811 eV
States per level g: 0.009672 per nm^2
Gamma/E1: 0.1743
Parameter a: 16.455
2a/sinh a: 4.70e-06
Threshold field for a maximum: 1.323 T
Cq at neutrality, no field: 0.3757 uF/cm^2
Cq at neutrality, in field: 3.0910 uF/cm^2
Same, as DOS: 0.001929 per eV angstrom^2
Ratio field/no field: 8.228
mu (eV), Cq no field, Cq in field (uF/cm^2):
  0.00  0.3757  3.0910
  0.02  0.5493  1.8749
  0.04  0.9497  0.4212
  0.06  1.4129  0.1074
  0.08  1.8834  0.6858
  0.10  2.3543  2.3806
  0.12  2.8251  3.3187
First minimum in field: mu = 0.0574 eV
Cq at that minimum: 0.1011 uF/cm^2
Cq(mu=E1)/Cq(0) in field: 1.0596
Oxide capacitance: 0.3453 uF/cm^2
Total C at neutrality, no field: 0.1799 uF/cm^2
Total C at neutrality, in field: 0.3106 uF/cm^2
Total C at first minimum: 0.0782 uF/cm^2
Gate voltage of first minimum: 0.2817 V
Relative change of peak at 4 K: -0.00049
Cq(0) at 300 K, in field: 1.5445 uF/cm^2
Cq(0) at 300 K, no field: 0.9290 uF/cm^2
Lowest Cq at 300 K, 0<=mu<=E1: 1.3390 uF/cm^2
  found at mu = 0.047 eV
Maximum vanishes above: 415 K
Largest half-splitting Delta allowed: 0.02000 eV
Zeeman half-splitting (g = 2): 0.000579 eV
Relative loss of peak by Zeeman: 4.19e-04
Relative lattice shift of E1: -1.16e-04
Exchange energy, bare, no gate: 0.0908 eV
Exchange energy, screened, no gate: 0.0187 eV
Stoner ratio, bare, no gate: 1.811
Stoner ratio, screened, no gate: 0.372
Oxide field at first minimum: 0.224 MV/cm
Rough breakdown field (input): 10 MV/cm
Rough barrier, mass (inputs): 3.5 eV, 0.4 m_e
Tunnelling exponent of oxide: 121
no test failed
```
